**Optimal residual-minimizing step with one new Hamiltonian application**

For a normalized vector $\phi$ with energy $\varepsilon=\langle\phi|H|\phi\rangle$, residual $R=(H-\varepsilon)\phi$, preconditioned direction $d=KR$ and $p=(H-\varepsilon)d$, the optimal real step at fixed $\varepsilon$ is $\lambda_*=-\mathrm{Re}\langle R|p\rangle/\langle p|p\rangle$. The program asserts this against a direct line minimization and asserts the complex form against a least-squares solution. It counts Hamiltonian applications and asserts that one step needs a single new one. It also asserts the energy-update identity, the two-vector DIIS minimum, the collapse for an exact inverse preconditioner, and stagnation for an equal mixture of two levels. In 400 random Hermitian problems, the normalized residual rose in 18 unprojected steps and in none of the steps with $d$ made orthogonal to $\phi$. In the plane-wave model, the first step for the lowest band is 1.819 and lowers the fixed-energy residual norm from 0.0699 to 0.0143 hartree. Six projected steps bring the lowest band close to its eigenvalue, while for the second band the residual norm falls only from 0.0745 to 0.0713 hartree and the energy gets no closer to its eigenvalue.

## Check in Python

```python
"""
Result under test: for a normalized vector phi with Rayleigh quotient eps,
residual R = (H - eps) phi, direction d = K R and p = (H - eps) d, the real
step that minimizes ||(H - eps)(phi + lam d)|| at fixed eps is
    lam = -Re<R|p> / <p|p>,
and it needs one new Hamiltonian application, H d.
H: Hermitian matrix in an orthonormal basis; K: preconditioner (1/energy).
Energies in hartree, lengths in bohr. "Projected" means d made orthogonal to phi.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

norm = np.linalg.norm


class CountedHamiltonian:
    """Matrix-vector product that counts its own calls."""

    def __init__(self, matrix):
        self.matrix = matrix
        self.calls = 0

    def __call__(self, vector):
        self.calls += 1
        return self.matrix @ vector


def line_step(apply_h, phi, h_phi, precond, project):
    """Return eps, R, d, H d, p and the optimal real step."""
    eps = np.vdot(phi, h_phi).real
    res = h_phi - eps * phi
    d = precond @ res
    if project:
        d = d - phi * np.vdot(phi, d)
    h_d = apply_h(d)
    p = h_d - eps * d
    lam = -np.vdot(res, p).real / np.vdot(p, p).real
    return eps, res, d, h_d, p, lam


def true_residual(matrix, vector):
    """Residual norm after normalization, with the vector's own energy."""
    v = vector / norm(vector)
    hv = matrix @ v
    return norm(hv - np.vdot(v, hv).real * v)


# ---------- periodic model in plane waves ----------
cell = 10.0
k_bloch = 0.1
n_max = 12
cos_amp = 0.5
sin_amp = 0.1
shift = 0.5
b = 2 * np.pi / cell
index = np.arange(-n_max, n_max + 1)
size = len(index)
kinetic = 0.5 * (k_bloch + b * index) ** 2


def hamiltonian(sine):
    """Potential -cos_amp cos(bx) + sine sin(2bx), Fourier transformed on a grid."""
    points = 128
    x = np.arange(points) * cell / points
    v_fourier = np.fft.fft(-cos_amp * np.cos(b * x) + sine * np.sin(2 * b * x)) / points
    return np.diag(kinetic) + v_fourier[(index[:, None] - index[None, :]) % points]


H_old = hamiltonian(0.0)
H = hamiltonian(sin_amp)
assert np.allclose(H, H.conj().T, atol=1e-13)
K = np.diag(-1.0 / (kinetic + shift))
start = eigh(H_old)[1]
reference = eigh(H, eigvals_only=True)

# ---------- one step for the lowest band ----------
counted = CountedHamiltonian(H)
phi = start[:, 0].astype(complex)
h_phi = counted(phi)
calls_before = counted.calls
eps, R, d, h_d, p, lam = line_step(counted, phi, h_phi, K, False)
psi = phi + lam * d
h_psi = h_phi + lam * h_d
extra_calls = counted.calls - calls_before
assert extra_calls == 1
assert norm(h_psi - H @ psi) < 1e-12

A = H - eps * np.eye(size)


def fixed_norm(step):
    return norm(A @ (phi + step * d))


brute = minimize_scalar(lambda s: (fixed_norm(s) / norm(R)) ** 2).x
assert abs(brute - lam) < 1e-6 * max(1.0, abs(lam))
cos_theta = abs(np.vdot(R, p).real) / (norm(R) * norm(p))
minimum = norm(R) * np.sqrt(1 - cos_theta ** 2)
assert abs(minimum - fixed_norm(lam)) < 1e-10
assert abs(fixed_norm(2 * lam) - norm(R)) < 1e-10

lam_complex = -np.vdot(p, R) / np.vdot(p, p)
least_squares = np.linalg.lstsq((A @ d)[:, None], -(A @ phi), rcond=None)[0][0]
assert abs(lam_complex - least_squares) < 1e-9
assert abs(lam_complex.real - lam) < 1e-12

eps_new = np.vdot(psi, h_psi).real / np.vdot(psi, psi).real
free_norm = norm(H @ psi - eps_new * psi)
split = free_norm ** 2 + (eps_new - eps) ** 2 * norm(psi) ** 2
assert abs(split - fixed_norm(lam) ** 2) < 1e-12

scan = np.linspace(0.0, 2 * lam, 4001)
lam_free = scan[np.argmin([true_residual(H, phi + s * d) for s in scan])]

_, _, d_proj, _, _, lam_proj = line_step(counted, phi, h_phi, K, True)
psi_proj = phi + lam_proj * d_proj

# Normalized minimum in span{phi, d}; the check uses a different trial length.
gram_res = np.array([[np.vdot(R, R), np.vdot(R, p)], [np.vdot(p, R), np.vdot(p, p)]])
gram_vec = np.array([[np.vdot(phi, phi), np.vdot(phi, d)],
                     [np.vdot(d, phi), np.vdot(d, d)]])
diis_norm = np.sqrt(eigh(gram_res, gram_vec, eigvals_only=True)[0])
for trial_length in (0.3, 1.7):
    Q = np.linalg.qr(np.column_stack([phi, phi + trial_length * d]))[0]
    assert abs(np.linalg.svd(A @ Q, compute_uv=False)[-1] - diis_norm) < 1e-8

print(f"cell length {cell:.1f} bohr, Bloch wave number {k_bloch:.1f} 1/bohr")
print(f"plane waves {size}, preconditioner shift {shift:.1f} hartree")
print(f"potential amplitudes: cosine {-cos_amp:.1f}, sine {sin_amp:.1f} hartree")
print("LOWEST BAND, ONE STEP WITH d = K R")
print(f"eps = {eps:.8f} hartree")
print(f"||R|| = {norm(R):.8f} hartree")
print(f"Re<R|p> = {np.vdot(R, p).real:.8e} hartree^2")
print(f"<p|p> = {np.vdot(p, p).real:.8e} hartree^2")
print(f"optimal real step = {lam:.6f}; direct line search = {brute:.6f}")
print(f"optimal complex step = {lam_complex.real:.6f} {lam_complex.imag:+.6f} i")
print(f"cos(theta) = {cos_theta:.6f}")
for factor in (0.0, 0.5, 1.0, 1.5, 2.0):
    print(f"fixed-eps norm at {factor:.1f} x step = {fixed_norm(factor * lam):.8f} hartree")
print(f"additional Hamiltonian applications = {extra_calls}")
print(f"Re<phi|d> = {np.vdot(phi, d).real:.6f}, ||psi|| = {norm(psi):.6f}")
print(f"updated eps = {eps_new:.8f} hartree")
print(f"unnormalized norm with updated eps = {free_norm:.8f} hartree")
print(f"normalized residual with updated eps = {true_residual(H, psi):.8f} hartree")
print(f"best step for that normalized residual (scan 0 to 2 x step) = {lam_free:.4f}")
print(f"projected d: step = {lam_proj:.6f}, "
      f"normalized residual = {true_residual(H, psi_proj):.8f} hartree")
print(f"DIIS minimum in span(phi, d), fixed eps = {diis_norm:.8f} hartree")

# ---------- exact inverse as preconditioner: collapse to the null vector ----------
_, _, d_inv, _, _, lam_inv = line_step(counted, phi, h_phi, np.linalg.inv(A), False)
collapsed = norm(phi + lam_inv * d_inv)
assert norm(d_inv - phi) < 1e-8 and abs(lam_inv + 1) < 1e-8 and collapsed < 1e-8
print(f"exact inverse K: step = {lam_inv:.6f}, ||psi|| below 1e-8: {collapsed < 1e-8}")

# ---------- two levels: normalized residual may rise without projection ----------
H2 = np.array([[0.0, 0.5], [0.5, 2.0]])
K2 = np.array([[-10.0, 2.0], [2.0, -0.48]])
assert np.all(np.linalg.eigvalsh(K2) < 0)
e1 = np.array([1.0, 0.0])
two_level = CountedHamiltonian(H2)
print("TWO LEVELS, H = " + str(H2.tolist()) + " hartree, phi = (1, 0)")
print("K = " + str(K2.tolist()) + " 1/hartree")
two_results = {}
for project in (False, True):
    e2, r2, d2, _, _, l2 = line_step(two_level, e1, H2 @ e1, K2, project)
    v2 = e1 + l2 * d2
    two_results[project] = true_residual(H2, v2)
    label = "projected" if project else "unprojected"
    print(f"{label}: step {l2:.4f}, ||psi|| {norm(v2):.4f}, "
          f"fixed-eps norm {norm(H2 @ v2 - e2 * v2):.4f} hartree")
    print(f"  normalized residual {norm(r2):.4f} -> {two_results[project]:.4f} hartree")
assert two_results[False] > true_residual(H2, e1) > two_results[True]

# ---------- equal mixture of two levels: no progress although not converged ----------
H_mix = np.array([[0.0, 0.5], [0.5, 0.0]])
mixed = CountedHamiltonian(H_mix)
_, r_mix, d_mix, _, _, lam_mix = line_step(mixed, e1, H_mix @ e1, -np.eye(2), False)
assert abs(lam_mix) < 1e-14 and norm(r_mix) > 0.1
assert min(norm(H_mix @ (e1 + s * d_mix)) for s in np.linspace(-3, 3, 601)) \
    >= norm(r_mix) - 1e-14
print(f"equal mixture, K = -1: ||R|| = {norm(r_mix):.4f} hartree, "
      f"optimal step = {abs(lam_mix):.4f}")

# ---------- random matrices: projected steps never raise the residual ----------
rng = np.random.default_rng(7)
samples = 400
raised = {False: 0, True: 0}
for _ in range(samples):
    M = rng.normal(size=(10, 10)) + 1j * rng.normal(size=(10, 10))
    M = (M + M.conj().T) / 2
    v = rng.normal(size=10) + 1j * rng.normal(size=10)
    v /= norm(v)
    K_random = np.diag(-rng.uniform(0.05, 5.0, 10))
    for project in (False, True):
        _, r, direction, _, _, step = line_step(
            CountedHamiltonian(M), v, M @ v, K_random, project)
        if true_residual(M, v + step * direction) > norm(r) * (1 + 1e-12):
            raised[project] += 1
assert raised[True] == 0
print(f"random cases {samples}: residual raised in {raised[False]} unprojected, "
      f"{raised[True]} projected")

# ---------- repeated projected steps, one application each ----------
n_steps = 6
for band in (0, 1):
    counter = CountedHamiltonian(H)
    v = start[:, band].astype(complex)
    hv = counter(v)
    print(f"BAND {band + 1}, PROJECTED STEPS: energy (hartree), ||R|| (hartree), next step")
    previous = np.inf
    for iteration in range(n_steps + 1):
        energy = np.vdot(v, hv).real
        size_res = norm(hv - energy * v)
        assert size_res <= previous * (1 + 1e-10)
        assert np.min(np.abs(reference - energy)) <= size_res + 1e-12
        previous = size_res
        if iteration == n_steps:
            print(f"{iteration}  {energy:.8f}  {size_res:.3e}  -")
            break
        _, _, direction, h_dir, _, step = line_step(counter, v, hv, K, True)
        print(f"{iteration}  {energy:.8f}  {size_res:.3e}  {step:.4f}")
        v_next = v + step * direction
        length = norm(v_next)
        v, hv = v_next / length, (hv + step * h_dir) / length
    assert counter.calls == n_steps + 1
    assert norm(hv - H @ v) < 1e-11
    print(f"full diagonalization {reference[band]:.8f} hartree; "
          f"applications {counter.calls}")

print("PASS")
```

Printed output:

```
cell length 10.0 bohr, Bloch wave number 0.1 1/bohr
plane waves 25, preconditioner shift 0.5 hartree
potential amplitudes: cosine -0.5, sine 0.1 hartree
LOWEST BAND, ONE STEP WITH d = K R
eps = -0.29116157 hartree
||R|| = 0.06985076 hartree
Re<R|p> = -2.56956426e-03 hartree^2
<p|p> = 1.41272686e-03 hartree^2
optimal real step = 1.818868; direct line search = 1.818868
optimal complex step = 1.818868 +0.000085 i
cos(theta) = 0.978722
fixed-eps norm at 0.0 x step = 0.06985076 hartree
fixed-eps norm at 0.5 x step = 0.03706554 hartree
fixed-eps norm at 1.0 x step = 0.01433280 hartree
fixed-eps norm at 1.5 x step = 0.03706554 hartree
fixed-eps norm at 2.0 x step = 0.06985076 hartree
additional Hamiltonian applications = 1
Re<phi|d> = -0.000000, ||psi|| = 1.006364
updated eps = -0.29908600 hartree
unnormalized norm with updated eps = 0.01190928 hartree
normalized residual with updated eps = 0.01183396 hartree
best step for that normalized residual (scan 0 to 2 x step) = 1.8234
projected d: step = 1.818868, normalized residual = 0.01183396 hartree
DIIS minimum in span(phi, d), fixed eps = 0.01424211 hartree
exact inverse K: step = -1.000000, ||psi|| below 1e-8: True
TWO LEVELS, H = [[0.0, 0.5], [0.5, 2.0]] hartree, phi = (1, 0)
K = [[-10.0, 2.0], [2.0, -0.48]] 1/hartree
unprojected: step -0.6757, ||psi|| 0.3626, fixed-eps norm 0.4932 hartree
  normalized residual 0.5000 -> 1.1000 hartree
projected: step 0.9804, ||psi|| 1.0273, fixed-eps norm 0.1213 hartree
  normalized residual 0.5000 -> 0.0016 hartree
equal mixture, K = -1: ||R|| = 0.5000 hartree, optimal step = 0.0000
random cases 400: residual raised in 18 unprojected, 0 projected
BAND 1, PROJECTED STEPS: energy (hartree), ||R|| (hartree), next step
0  -0.29116157  6.985e-02  1.8189
1  -0.29908600  1.183e-02  1.0644
2  -0.29928364  4.347e-03  1.2789
3  -0.29930955  1.707e-03  0.9773
4  -0.29931321  8.116e-04  1.2617
5  -0.29931413  3.480e-04  0.9159
6  -0.29931428  1.639e-04  -
full diagonalization -0.29931433 hartree; applications 7
BAND 2, PROJECTED STEPS: energy (hartree), ||R|| (hartree), next step
0  0.09849032  7.453e-02  0.2051
1  0.09607609  7.379e-02  -0.1920
2  0.09845664  7.314e-02  0.1793
3  0.09641102  7.258e-02  -0.1683
4  0.09842462  7.209e-02  0.1577
5  0.09666688  7.167e-02  -0.1484
6  0.09839349  7.130e-02  -
full diagonalization 0.10161854 hartree; applications 7
PASS
```
